Dislocation-free top zone of an equilibrium linearly graded buffer, part 1

(Sections cited here and not found follow in the second part.)

## 1. A number to explain

Take a SiGe buffer on Si(001), graded at 10 % Ge per µm up to 30 % Ge. It is 3000 nm thick, and, if the lattice constant varies linearly with composition, the unstrained lattice at its top is 1.27 % larger than that of silicon. With the rough material constants given below, the state of lowest energy has about 2.2 × 10⁹ misfit dislocations per cm² of cross-section in each of two crossed arrays. The top 309 nm, however, contains none. With the line energy held fixed, grading twice as steeply shrinks this zone to 219 nm, a factor √2. Making the film thicker at the same gradient leaves the zone unchanged.

The question is why a film that could relieve its misfit everywhere leaves a top zone strained, and why the thickness of that zone varies as the inverse square root of the gradient.

"Dislocation-free" refers here to misfit dislocations, the lines that lie parallel to the interface. Threading segments, which connect such lines to the surface, may still cross the top zone.

## 2. The film and the sign convention

The film occupies 0 < z < h, with the substrate below z = 0 and the free surface at z = h. The misfit is the relative excess of the unstrained film lattice over the substrate lattice,

f(z) = g z,

where g is a constant gradient. If the lattice constant varies linearly with composition, then for the example

full Ge/Si misfit = (0.566 − 0.543)/0.543 = 0.04236,

g = 0.04236 × 0.10/(1000 nm) = 4.236 × 10⁻⁶ nm⁻¹.

The substrate is thick and does not bend. A film without dislocations then has the substrate's in-plane spacing at every height, and it is compressed by f(z). Compression is counted positive, so this film has in-plane strain ε = g z.

Two arrays of misfit dislocations run along perpendicular in-plane directions. In each array, ρ(z) lines per unit area cross a vertical plane perpendicular to them. It must satisfy ρ ≥ 0: lines of opposite sign would add to the misfit strain and also cost line energy. The arrays are taken as equal. This loses nothing, because the strain energy is a convex quadratic function of the two in-plane strains. Averaging any arrangement with its copy in which the arrays are exchanged cannot raise the energy.

## 3. Elastic energy of a biaxially strained layer

Let the two in-plane strains equal ε and let e be the strain along z. For a cubic crystal with a (001) surface the energy density is

U = ½C₁₁(2ε² + e²) + C₁₂(ε² + 2εe).

Reversing the sign of every strain leaves U unchanged, so counting compression as positive does no harm. The layer is free to expand along z, and e takes the value that minimizes U:

∂U/∂e = C₁₁e + 2C₁₂ε = 0, so e = −2C₁₂ε/C₁₁.

Insert this:

U = C₁₁ε² + C₁₂ε² + 2C₁₂²ε²/C₁₁ − 4C₁₂²ε²/C₁₁ = M ε²,

M = C₁₁ + C₁₂ − 2C₁₂²/C₁₁.

With C₁₁ = 160 GPa and C₁₂ = 62 GPa, M = 222 − 48.05 = 173.95 GPa. There is no factor ½ in Mε² because two in-plane directions are strained.

## 4. What a row of dislocations relieves

Consider a row of parallel lines at height z₀, repeated with period p along x. Each line has a Burgers vector component b_e along x. We need the elastic field of the row averaged over one period.

First, the stress. Force balance along z reads ∂σ_xz/∂x + ∂σ_zz/∂z = 0. Averaged over a period, the first term vanishes, so the mean of σ_zz does not depend on z. It is zero at the free surface and therefore zero at every depth. The same argument applies to σ_xz. The mean state is thus free of normal stress, as Section 3 assumed.

Next, the strain. Integrate the elastic distortion around a rectangle of width p whose horizontal sides lie at two heights. The vertical sides cancel by periodicity. If no line is enclosed, the integral is zero and the mean in-plane strain is the same at both heights. If one line is enclosed, the integral has magnitude b_e, and the mean strains on the two horizontal sides differ by b_e/p. The strain below the row is uniform down through the thick substrate, where any finite value would cost unlimited energy, so it is zero. The whole change appears above the row:

mean relief = b_e/p above the row, 0 below it.

The explicit field of an edge dislocation at unit depth under a free surface confirms this. Integrated along x, it gives a relief of 1.000000 b_e/p at depth 0.4 and 0.000000 at depth 1.8.

A 60° dislocation also has a component along z and a screw component. Both signs of these are assumed to occur equally often, so that their mean effects cancel.

Adding the rows below height z gives

ε(z) = g z − b_e ∫[0,z] ρ(u) du. (1)

## 5. The energy to be minimized

Split the strain field into its in-plane average and a fluctuation around it. The energy is quadratic, so it contains the square of each part and a cross term. In the cross term the mean stress at height z multiplies a fluctuation whose in-plane average is zero, so this term vanishes. The fluctuation energy, together with the core energy, is assigned to the lines as λ per unit length. The energy per unit area of film is then

E = M ∫[0,h] ε² dz + 2λ ∫[0,h] ρ dz. (2)

The factor 2 counts the two arrays. The central assumption is that λ is a constant, independent of height, density and gradient. Part II examines what it costs. The description is also a mean-field one: ρ is smooth, although real lines are discrete.

## 6. Conditions for the minimum

Change ρ by η(z), keeping ρ + η ≥ 0. By (1) the strain changes by

δε(z) = −b_e ∫[0,z] η(u) du.

Without approximation, the energy changes by

ΔE = 2M ∫[0,h] ε δε dz + M ∫[0,h] (δε)² dz + 2λ ∫[0,h] η dz.

In the first term, exchange the order of integration. A change at height u affects all heights z > u:

∫[0,h] ε δε dz = −b_e ∫[0,h] η(u) G(u) du, with G(u) = ∫[u,h] ε(z) dz.

Hence

ΔE = 2 ∫[0,h] η (λ − M b_e G) du + M ∫[0,h] (δε)² dz. (3)

Suppose that a density ρ satisfies

M b_e G(z) ≤ λ at every height, with equality where ρ > 0. (4)

Where ρ > 0 the bracket in (3) is zero. Where ρ = 0 the bracket is not negative, and η cannot be negative either. The first integral is therefore at least zero, and ΔE ≥ M∫(δε)² dz. This is positive unless δε vanishes, which requires η = 0. A density that satisfies (4) is therefore the unique global minimum, and it is enough to find one.

The quantity M b_e G(z) is the elastic energy released per unit length by a new line at height z, to first order in the added density. The line relieves the strain above itself, which is why G collects the strain between z and the surface. A line near the surface has little material above it and releases little energy, while its cost λ stays the same. This is the origin of the free zone.

## 7. The solution

In a region where ρ > 0, (4) requires G = λ/(M b_e), a constant. Since dG/dz = −ε, the strain there is zero. Differentiating (1) gives

0 = dε/dz = g − b_e ρ, so ρ = g/b_e.

The misfit is fully relieved by a uniform density of lines. Let this region extend from z = 0 to z = h − w. Above it there are no lines, and the strain grows from zero:

ε(z) = g (z − h + w).

A concentrated sheet of lines at the boundary z = h − w is excluded. It would make ε negative just above itself, G would then increase upward from its limiting value, and (4) would be violated.

At the boundary,

G(h − w) = ∫[0,w] g t dt = g w²/2,

where t is the height above the boundary. Setting this equal to λ/(M b_e) gives

w = √(2λ/(M b_e g)). (5)

It remains to check (4) inside the free zone. At height t above the boundary, G = g(w² − t²)/2, which is below g w²/2 as required. The proposed density is therefore the minimum when h > w.

If h ≤ w, take ρ = 0 throughout. Then G(z) = g(h² − z²)/2 ≤ g h²/2 ≤ g w²/2, and (4) holds again. The length w is thus also the critical thickness at which the first misfit dislocations become favourable.

## 8. Reading the result

The film thickness is absent from (5). The relieved part of the film is unstrained, so it acts as a new substrate for the material above it.

The exponent −½ can be compared with that of a film of uniform misfit f₀. There G(0) = f₀h without dislocations, and the critical thickness is λ/(M b_e f₀), an inverse first power. In the graded film the strain is itself built up over the free zone, with mean value g w/2. Putting f₀ = g w/2 and thickness w into the uniform rule gives g w²/2 = λ/(M b_e), which is (5).

The strain left at the surface is

ε(h) = g w = √(2λg/(M b_e)). (6)

A gentler gradient gives a thicker free zone and a smaller surface strain. For a fixed final composition it also requires a thicker buffer: halving g doubles h, while w grows by √2.

The sharpness of the minimum can be found by letting the free zone have an arbitrary thickness t, with full relief below it. Since 2λ/b_e = M g w²,

E(t) = M g² [t³/3 + w²(h − t)],

E(t) − E(w) = M g² (t − w)²(t + 2w)/3.

For t = 1.1w the excess is 0.0103 M g²w³, about 3 % of the strain energy M g²w³/3 stored in the equilibrium zone. The energy thus fixes the boundary only weakly.

## 9. Numbers for the example

The line energy comes from the elastic field of a straight dislocation. The shear stress on the slip plane at distance r is μb/(2π(1 − ν)r) for an edge line and μb/(2πr) for a screw line, with shear modulus μ and Poisson ratio ν. Half the stress times b, integrated from an inner to an outer radius, gives the energy. For a line at angle β to its Burgers vector the edge part is b sin β and the screw part b cos β, so the factor in front of the logarithm is

A = (μb²/4π)[sin²β/(1 − ν) + cos²β] = μb²(1 − ν cos²β)/(4π(1 − ν)).

The core is included by convention as an added 1:

λ = A [ln(R/b) + 1].

The isotropic (Voigt) average of the cubic constants, with C₄₄ = 77 GPa, gives μ = 65.8 GPa and ν = 0.218. The Burgers vector has length b = 0.543/√2 = 0.384 nm, and for a 60° line b_e = b/2 = 0.192 nm. Then A = 0.933 GPa nm² = 5.82 eV/nm. A fixed outer cutoff R = 200 nm gives

λ = 0.933 × (6.255 + 1) = 6.77 GPa nm² = 42.3 eV/nm.

The zone follows from (5):

λ/(M b_e) = 6.771/(173.95 × 0.1920) = 0.2027 nm,

w = √(2 × 0.2027/(4.236 × 10⁻⁶)) = 309 nm.

The surface strain is g w = 0.131 %, out of a misfit of 1.271 % at the top. The dislocations relieve the other 1.140 %.

A numerical minimization of (2) on a grid of 0.5 nm assumed no more than that the relieved misfit is non-negative and never decreases upward. It gave a zone of 309.5 nm and the same surface strain to within 1 %. Between 0.3 and 10 times the gradient, with λ and h fixed, the fitted exponent was −0.4997. At a thickness of about 0.97w the minimum had no dislocations, and at about 1.03w it had some.

# Part II. Discrete lines, variable line energy and real buffers

## 10. Symbols and results carried over

Height z runs from the substrate to the surface at z = h, and d = h − z is the depth. The misfit is g z, M is the biaxial modulus, b_e the in-plane edge component of the Burgers vector, b its full length, ρ the line density in each of two equal arrays, and λ the energy per unit length of line. The compressive strain is ε(z) = g z − b_e∫[0,z] ρ du. With G the integral of ε from a given height to the surface, the minimum is reached when

M b_e G ≤ λ everywhere, with equality where ρ > 0. (4)

For constant λ this gives ρ = g/b_e below a free zone of thickness

w = √(2λ/(M b_e g)). (5)

In the example g = 4.236 × 10⁻⁶ nm⁻¹, b_e = 0.192 nm, λ/(M b_e) = 0.2027 nm and w = 309 nm.

## 11. Is a smooth density good enough?

A density g/b_e means one line of each array per area b_e/g. The mean spacing is

s = √(b_e/g) = √(0.1920/(4.236 × 10⁻⁶)) = 213 nm.

This is not small compared with w. From (5),

w²/s² = 2λ/(M b_e²), (7)

so that w/s = 1.45 in the example. For constant λ this ratio does not contain g. Gentler grading stretches the zone and the spacing together and makes the smooth description no better.

A simple discrete model shows what changes. Collect the lines into horizontal sheets, each relieving a misfit g s. The lines in a sheet are then b_e/(g s) = s apart, so the spacing is s both horizontally and vertically. Within each sheet the relief is still averaged along the plane.

Number the sheets upward, with sheet k at height z_k. Between sheets k and k + 1 the strain is g(z − ks). If z_k increases, the interval below the sheet grows and the one above it shrinks:

∂E/∂z_k = M g² [(z_k − (k − 1)s)² − (z_k − ks)²] = M g² s [2z_k − (2k − 1)s].

This vanishes at

z_k = (k − ½)s.

The second derivative, 2M g² s, is positive, so this is a minimum. Each position is independent of the others. At its sheet the strain jumps from +g s/2 just below to −g s/2 just above, so the mean strain acting on the sheet is zero.

Now let N sheets be present and add one more at its preferred height z* = (N + ½)s, at depth d = h − z*. Above z* the strain changes from g(z − Ns) to g(z − (N + 1)s), and

(z − (N + 1)s)² − (z − Ns)² = −2s(z − z*).

Integrated from z* to h, this gives −s d². The new sheet has g s/b_e lines per unit width in each array, so its line energy is 2λg s/b_e. By (5) this equals M g² s w². The total change is

ΔE = M g² s (w² − d²). (8)

The sheet becomes favourable when its depth reaches w. In this model, therefore, the smooth theory gives the depth at which each new sheet enters. Just before entry, the highest existing sheet lies one spacing lower, at depth w + s. As the film grows, the free zone thickens from w to w + s and then drops back to w.

In the example these limits are 309 nm and 522 nm. A direct numerical minimization over the positions of three and of four sheets, with the film thickness adjusted until the two energies were equal, gave the same two depths. For constant λ both limits scale as g^(−1/2), so the scaling law survives, while its prefactor depends on the stage of growth. The fixed sheet strength g s is an assumption of this model, and the upper limit depends on it. If a new sheet may start with only a few lines, the first of them become favourable at the height z = Ns, where the strain is zero, once that height lies at depth w. At that moment they are equally favourable at each lower height ks with k = 0, …, N − 1, because the strain integrates to zero between these heights. The highest existing sheet is then at depth w + s/2 = 416 nm instead of 522 nm. A real arrangement could also vary the number of lines per sheet and shift them sideways.

For constant line energy, the equilibrium film has a top zone free of misfit dislocations whose thickness varies as the inverse square root of the gradient, and in a simple model of discrete sheets this scaling survives while its prefactor depends on the stage of growth. It remains to let the line energy depend on depth, to add a cap of constant composition, and to compare the result with a real SiGe buffer.

Numerical values quoted here were computed with a short program.
